# How the Hole-Density Exponent of NiO Crosses from 1/6 to 1/4

Suppose the hole density $p$ of hot NiO is measured between 0.001 and 760 Torr of oxygen, and a straight line on logarithmic axes gives $p\propto P^{0.205}$. If the permitted exponents were 1/6 for doubly ionized nickel vacancies and 1/4 for singly ionized ones, this value would fit neither. A second kind of defect might then seem necessary. It is not: nickel vacancies alone can produce this slope when both charge states are present in comparable amounts. For defects that do not interact, the theorem below gives the exponent at every pressure, and its corollary shows that the passage between the two limits is slow: the middle 80% of the change takes about nine decades of pressure. A measurement made within that range gives an intermediate value.

## Assumptions and notation

Densities are per volume of crystal, $P$ is the oxygen pressure, $k$ is Boltzmann's constant, and the temperature $T$ is fixed.

1. The crystal is in equilibrium with ideal oxygen gas and remains a single NiO phase.
2. The defects are nickel vacancies with charge $0$, $-1$ or $-2$ relative to the perfect lattice. Their densities are $c_0,c_1,c_2$ (labelled V0, V1, V2 in the numerical output).
3. Vacancies are dilute on the $N$ nickel sites per volume, and charges do not interact.
4. Holes form a non-degenerate gas, and electrons are negligible.

The reactions are

$$\tfrac12\mathrm{O_2}\to \mathrm{O_O}+V^0,\qquad V^0\to V'+h,\qquad V'\to V''+h .$$

In the first, an oxygen atom joins the crystal on a new oxygen site, and the nickel site created with it stays empty. Each later step releases one hole $h$.

Let $G_0$ be the free energy of forming $V^0$ at the reference pressure $P_0=760$ Torr. Let $E_1,E_2$ be the free energies of the two ionizations, with the released hole at the valence-band edge. Degeneracy factors of the defect states are absorbed in these energies. The configurational entropy of the vacancies and the free energy of the hole gas are counted separately.

**Theorem.** Under assumptions 1–4, the local exponent $m=d\ln p/d\ln P$ is

$$m=\frac{p+2K_2}{4(p+3K_2)},\qquad K_2=\frac{c_2\,p}{c_1}. \tag{1}$$

The quantity $K_2$ depends on temperature but not on pressure. As $P$ increases, $m$ rises monotonically from 1/6 for $p\ll K_2$ to 1/4 for $p\gg K_2$.

## Lemma 1: mass action

**Lemma 1.** With $K_0,K_1,K_2$ independent of pressure,

$$c_0=K_0P^{1/2},\qquad c_1p=K_1c_0,\qquad c_2p=K_2c_1 . \tag{2}$$

*Proof.* Equilibrium minimizes the free energy of the crystal, with oxygen exchanged with the gas. One vacancy consumes half an oxygen molecule. The chemical potential of an ideal gas grows as $kT\ln P$, so the cost of a neutral vacancy in units of $kT$ is

$$g_0=\frac{G_0}{kT}-\frac12\ln\frac{P}{P_0}.$$

Ionization adds $E_1$, then $E_2$, so $g_1=g_0+E_1/kT$ and $g_2=g_1+E_2/kT$.

Let $C=c_0+c_1+c_2$. Distributing the vacancies over the sites contributes

$$\sum_z c_z\ln\frac{c_z}{N}+(N-C)\ln\left(1-\frac CN\right)$$

to the free energy per volume in units of $kT$. For $C\ll N$ the last term is $-C$ to leading order.

For non-degenerate holes the chemical potential, measured from the band edge, is $kT\ln(p/N_v)$, where $N_v=2(2\pi m_hkT/h_P^2)^{3/2}$, $m_h$ is the hole mass and $h_P$ is Planck's constant. Integrating from zero density to $p$ gives $p[\ln(p/N_v)-1]$. Hence

$$f=\sum_{z=0}^{2}c_z\left[g_z+\ln\frac{c_z}{N}-1\right]+p\left[\ln\frac{p}{N_v}-1\right],\qquad p=c_1+2c_2 .$$

The second relation is charge neutrality. Since $d\{c[\ln(c/N)-1]\}/dc=\ln(c/N)$, and $p$ changes by $z$ when $c_z$ changes by one, the stationary conditions are

$$g_z+\ln\frac{c_z}{N}+z\ln\frac p{N_v}=0,\qquad z=0,1,2.$$

The stationary point is the minimum, because $f$ is a sum of convex functions of quantities linear in the $c_z$. Exponentiating,

$$c_z\,p^z=N N_v^z e^{-g_z}.$$

For $z=0$ this gives $c_0=Ne^{-G_0/kT}(P/P_0)^{1/2}$. Dividing each relation by the preceding one gives the other two laws. The constants are

$$K_0=\frac{Ne^{-G_0/kT}}{P_0^{1/2}},\qquad K_1=N_ve^{-E_1/kT},\qquad K_2=N_ve^{-E_2/kT}. \qquad\square$$

## Lemma 2: one hole density for each pressure

**Lemma 2.** With $A=K_0K_1$, the hole density is the unique positive solution of

$$p^3=AP^{1/2}(p+2K_2). \tag{3}$$

*Proof.* Equations (2) give $c_1=AP^{1/2}/p$ and $c_2=K_2AP^{1/2}/p^2$. Neutrality becomes

$$p=\frac{AP^{1/2}}p+\frac{2K_2AP^{1/2}}{p^2}.$$

The left side rises from zero without bound, while the right side falls from infinity to zero. They meet once. Multiplication by $p^2$ gives (3). $\square$

The neutral vacancy is absent from neutrality. The constants $K_0$ and $K_1$ enter (3) only through their product, so the abundance of $V^0$ can change without changing $p$. In a numerical test at 760 Torr, lowering $G_0$ and raising $E_1$ by the same 0.2 eV increased $c_0$ more than fivefold and changed $p$ by less than 0.1%. The test used the parameters of the example below.

## Proof of the theorem

Take the logarithm of (3):

$$\frac12\ln P=3\ln p-\ln A-\ln(p+2K_2).$$

Differentiate with respect to $\ln p$. The last term contributes $p/(p+2K_2)$, because $d/d\ln p=p\,d/dp$. Therefore

$$\frac1{2m}=3-\frac p{p+2K_2}
=\frac{3p+6K_2-p}{p+2K_2}
=\frac{2(p+3K_2)}{p+2K_2}.$$

Inversion gives (1). For $p\ll K_2$ the ratio is $2K_2/(12K_2)=1/6$. For $p\gg K_2$ it is $p/(4p)=1/4$. Since $m>0$, $p$ increases with $P$, and

$$\frac{dm}{dp}=\frac{(p+3K_2)-(p+2K_2)}{4(p+3K_2)^2}
=\frac{K_2}{4(p+3K_2)^2}>0.$$

Thus $m$ also increases with $P$. Equation (3) shows that $p\to0$ as $P\to0$ and $p\to\infty$ as $P\to\infty$, so within the model both limits are approached. $\square$

**Remark 1: why the limits are in this order.** The ratio of doubly to singly ionized vacancies is $c_2/c_1=K_2/p$. More oxygen creates more holes, and these holes push the second ionization backwards. The doubly charged state therefore gives way to the singly charged one at high pressure.

**Remark 2: the exponent measures a mean charge.** By (2), $c_z\propto P^{1/2}p^{-z}$, so $d\ln c_z/d\ln P=\tfrac12-zm$. Differentiating neutrality gives

$$pm=\sum_z zc_z\left(\frac12-zm\right)
=\frac p2-m\sum_z z^2c_z .$$

Solving for $m$,

$$m=\frac1{2(1+\bar z)},\qquad
\bar z=\frac{c_1+4c_2}{c_1+2c_2}. \tag{4}$$

The 1 comes from the response of the holes, and $\bar z$ from that of the vacancies. This is a mean weighted by charge, not by number. At $p=K_2$ the two charged species are equally abundant, yet $\bar z=5/3$ and $m=3/16$, which is nearer to 1/6 than to 1/4.

**Remark 3: when there is no crossing.** If $K_2$ far exceeds every accessible $p$, the exponent stays at 1/6. If $K_2$ is far smaller, it stays at 1/4. This was tested at 0.001, 1 and 760 Torr by solving for the Fermi level. Raising $E_1$ by 3 eV and lowering $E_2$ by 3 eV, which suppresses $V'$ at fixed $E_1+E_2$, gave 1/6 within 0.001. Raising $E_2$ alone by 3 eV, which suppresses $V''$, gave 1/4 within 0.001.

## Corollary: place and width of the crossing

The limits of (3) are

$$p=(2AK_2)^{1/3}P^{1/6},\qquad p=A^{1/2}P^{1/4}.$$

At their intersection, cubing the first gives $p^3=2AK_2P^{1/2}$, and squaring the second gives $p^2=AP^{1/2}$. Division yields $p=2K_2$, and the second relation then gives

$$P_*=\left(\frac{4K_2^2}{A}\right)^2. \tag{5}$$

Define $y=p/(2K_2)$ and $q=P/P_*$. In (3), substitute $p=2K_2y$ and $AP^{1/2}=4K_2^2q^{1/2}$:

$$8K_2^3y^3=8K_2^3q^{1/2}(1+y)
\quad\Longrightarrow\quad q=\frac{y^6}{(1+y)^2}. \tag{6}$$

Within the model, every set of energies gives this same curve. Equation (1) becomes $m=(1+y)/[2(2y+3)]$. The completed fraction of the change from 1/6 to 1/4 is

$$F=\frac{m-1/6}{1/12}=12m-2
=\frac{6(1+y)-2(2y+3)}{2y+3}=\frac{2y}{2y+3},$$

and hence

$$y=\frac{3F}{2(1-F)}. \tag{7}$$

For $F=0.1$, $y=1/6$ and $q=1.57\times10^{-5}$. For $F=0.9$, $y=13.5$ and $q=2.88\times10^4$. The pressure ratio is $1.8\times10^9$, or 9.26 decades. The hole density changes by a factor of 81 over this range, but the pressure varies locally as a power of $p$ between 4 and 6. That high power stretches a modest change of hole density into an enormous change of pressure.

The asymptotes meet at a sharp corner, but the true curve has none. At $P_*$, (6) gives $y^3=1+y$, so $y=1.325$: the hole density is 32% above the corner value, and the exponent is already 0.206.

## Worked example: hot NiO

Take $T=1300$ K, so $kT=0.1120$ eV, and $N=5.5\times10^{22}$ cm$^{-3}$. Take $G_0=1.3$ eV, $E_1=0.2$ eV, $E_2=0.7$ eV, and a hole mass equal to the free-electron mass. The energies and mass are round model parameters, not measured constants of NiO. The mass gives $N_v=2.264\times10^{20}$ cm$^{-3}$. Then

$$K_0=\frac{5.5\times10^{22}e^{-1.3/0.1120}}{\sqrt{760}}
=1.82\times10^{16}\ \mathrm{cm^{-3}\,Torr^{-1/2}},$$

$$K_1=N_ve^{-0.2/0.1120}=3.80\times10^{19}\ \mathrm{cm^{-3}},\qquad
K_2=N_ve^{-0.7/0.1120}=4.38\times10^{17}\ \mathrm{cm^{-3}}.$$

Thus $A=6.91\times10^{35}$ cm$^{-6}$ Torr$^{-1/2}$, and

$$P_*=\left[\frac{4(4.376\times10^{17})^2}{6.912\times10^{35}}\right]^2
=1.23\ \mathrm{Torr}.$$

Solving (3) gives:

| $P$ (Torr) | $p$ (cm$^{-3}$) | $c_1$ (cm$^{-3}$) | $c_2$ (cm$^{-3}$) | $m$ |
|---|---|---|---|---|
| 0.001 | $2.95\times10^{17}$ | $7.42\times10^{16}$ | $1.10\times10^{17}$ | 0.182 |
| 1 | $1.11\times10^{18}$ | $6.22\times10^{17}$ | $2.45\times10^{17}$ | 0.205 |
| 760 | $4.75\times10^{18}$ | $4.01\times10^{18}$ | $3.70\times10^{17}$ | 0.232 |

At 760 Torr, for instance,

$$m=\frac{4.750+2(0.4376)}{4[4.750+3(0.4376)]}
=\frac{5.625}{24.25}=0.232 .$$

Direct minimization of the free energy with the full site entropy, without using mass action, gives slopes 0.1819, 0.2049 and 0.2319 at the three pressures. They agree with (1) to about 0.0001.

The exponent change is 10% complete at $1.9\times10^{-5}$ Torr, half complete at 2.2 Torr, and 90% complete at $3.5\times10^4$ Torr. Without interactions, neither end lies in the window from 0.001 to 760 Torr. A straight-line fit over that window gives 0.205, or 1/4.88, and misses the model hole density by at most about 6%. A few data points with errors of this size could look like a single power law although the local exponent rises from 0.182 to 0.232.

## Where the theorem fails

**Interacting charges.** This is the largest correction to $p$ at 760 Torr among interaction, degeneracy and site exclusion. In the Debye–Hückel approximation, a charge $z$ attracts a screening cloud whose potential at the charge is $-ze/(4\pi\epsilon L)$, where $e$ is the elementary charge, $\epsilon$ the permittivity and $L$ the Debye length. The work of charging brings a factor 1/2, so the free energy changes by

$$-\frac{z^2e^2}{8\pi\epsilon L}=z^2kT\ln\gamma,\qquad
\gamma=e^{-\ell/(2L)},\qquad \ell=\frac{e^2}{4\pi\epsilon kT}.$$

Each density in (2) is multiplied by its activity factor: $\gamma$ for a hole or $V'$, and $\gamma^4$ for $V''$. Thus

$$c_1p\gamma^2=AP^{1/2},\qquad c_2p\gamma^4=K_2c_1 .$$

With a rough relative permittivity of 12, at 760 Torr $L=2.26$ nm and $\gamma=0.789$. The hole density rises by 35%, to $6.43\times10^{18}$ cm$^{-3}$. The exponents at the three pressures become 0.190, 0.218 and 0.261. The value 0.242, which marks 90% of the change, is now passed between 1 and 760 Torr instead of at $3.5\times10^4$ Torr. The end points found in the example therefore hold only without interactions.

The last value lies above 1/4, outside the range of the theorem. The singly ionized limit shows how this can happen: $p=c_1$ gives $p=A^{1/2}P^{1/4}/\gamma$. Since $\gamma$ falls as the charge density grows, $p$ rises faster than $P^{1/4}$. An exponent slightly above 1/4 therefore does not, by itself, rule out charged nickel vacancies as the only defects.

The correction is an estimate. Keeping the charges a finite distance apart would weaken it, and could bring the exponent at 760 Torr back below 1/4. The values of $\gamma$ and $L$ give $\ell=2L\ln(1/\gamma)=1.07$ nm. If $I$ is the density of charges weighted by $z^2$, then $L^{-2}=4\pi\ell I$, and a sphere of radius $L$ contains a weighted number $(4\pi/3)L^3I=L/(3\ell)=0.70$. A smooth screening cloud is a poor picture when this number is below one. The thermal wavelength of a hole, $(2/N_v)^{1/3}=2.07$ nm, is also close to $L$, so treating holes as classical points is rough. Holes bound to vacancies are already counted, in $V^0$ and $V'$, but looser pairs are omitted.

**Statistics and electrons.** At 760 Torr, hole degeneracy changes $p$ by $-0.40\%$ and site exclusion, at a fixed number of sites, by $-0.004\%$. If instead the lattice grows by one site per vacancy, as in the first reaction, the change of this order is $+0.004\%$, so only its size is meaningful. With a rough gap of 3.5 eV, the electron-to-hole ratio at 0.001 Torr is $1.6\times10^{-8}$. At sufficiently low pressure electrons would matter in the model: neutrality would approach $p=n$, with $np$ fixed by temperature, and the exponent would tend to zero. With these parameters electrons change the exponent only near $10^{-24}$ Torr. A real crystal at 1300 K is reduced to nickel long before, at roughly $10^{-7}$ Torr, where the model exponent is still 0.170, so this regime is not reached in NiO.

**The nature of the hole.** Since $K_1$ and $K_2$ are proportional to $N_v$, (5) gives $P_*\propto N_v^2$. Doubling the mass at fixed free energies multiplies $N_v$ by $2^{3/2}$ and $P_*$ by 8, to 9.8 Torr. If holes are instead small polarons, each localized on a nickel site, $N_v$ is replaced by $N$. With the same energies, $P_*$ becomes $7.2\times10^4$ Torr. At 760 Torr, $q=0.0105$; (6) gives $y=0.54$, and the exponent is 0.19 instead of 0.23. This shows only how the formula responds at fixed energies. The hole density would be about $1.1\times10^{20}$ cm$^{-3}$, too high for interactions to be ignored, and the vacancy fraction would rise to about $1.4\times10^{-3}$. A polaron model of a real crystal would therefore need its own energies and an account of interactions. Within the non-interacting model the limits in (1) are unchanged, but at fixed energies their position depends strongly on the kind of carrier.

**Use after cooling.** Suppose the total vacancy density $C$ is frozen at its 1300 K value and the film is used at 300 K, with $E_1$, $E_2$ and the mass unchanged. Then $K_2$ is about $4\times10^7$ cm$^{-3}$, far below $p$, so $V''$ is negligible. With $K_1'$ the first ionization constant at 300 K, neutrality gives $c_1=p$ and $c_0=C-p$, hence

$$p^2=K_1'(C-p).$$

Logarithmic differentiation gives

$$2\,d\ln p=\frac{C\,d\ln C-p\,d\ln p}{C-p}
\quad\Longrightarrow\quad
\frac{d\ln p}{d\ln P}=\frac{C}{2C-p}\,\frac{d\ln C}{d\ln P},$$

where $P$ is now the growth pressure. For growth at 760 Torr, the hole density falls from $4.75\times10^{18}$ to $2.26\times10^{17}$ cm$^{-3}$, and the exponent is 0.140. For growth at 0.001 Torr it is 0.118. Both lie below 1/6, outside the range of (1). Interactions are left out here; in the Debye–Hückel estimate they would raise both values. Applied at growth and at 300 K, they give 0.203 and 0.132; applied at growth only, 0.151 and 0.120. The rise above 1/6 thus comes from screening at 300 K, where $L/(3\ell)$ is only about 0.33 and the estimate is poor. With or without them, the exponent after cooling differs from the exponent at growth, so a room-temperature exponent must not be inserted into (4) to find the vacancy charge at growth.

**Comparison with real films.** The site density is that of rock-salt NiO. The total vacancy fraction at 760 Torr, about $9\times10^{-5}$, follows from the chosen $G_0$, $E_1$ and $E_2$. For a real crystal these energies would have to be fitted to measurements, and other choices move $P_*$. If a film is deposited well below 1300 K, nickel and oxygen may not equilibrate with the gas; assumption 1 then fails, and the theorem does not predict its exponent. Even for an equilibrated film later cooled to 300 K, freezing changes the non-interacting model value at 760 Torr from 0.232 to 0.140. If conductivity is measured instead of hole density, its exponent is $m+d\ln\mu/d\ln P$, where $\mu$ is the hole mobility. The two exponents agree when the mobility does not vary with oxygen pressure.

## Calculated quantities

```
Temperature: 1300 K, kT = 0.1120 eV
G0, E1, E2: 1.3, 0.2, 0.7 eV
Ni site density: 5.50e+22 cm^-3
Hole density of states NV (mass 1 m_e): 2.264e+20 cm^-3
K0: 1.820e+16 cm^-3 Torr^-1/2
K1: 3.797e+19 cm^-3
K2: 4.376e+17 cm^-3
A = K0 K1: 6.912e+35 cm^-6 Torr^-1/2
Crossing of asymptotes P*: 1.228 Torr
Hole density 2 K2 at that crossing: 8.752e+17 cm^-3
True p at P*, over 2 K2: 1.3247
True exponent at P*: 0.2057
P = 0.001 Torr: p = 2.946e+17 cm^-3, m = 0.1819
  V0, V1, V2: 5.757e+14, 7.420e+16, 1.102e+17 cm^-3
  m from free-energy minimum: 0.1819
P = 1 Torr: p = 1.112e+18 cm^-3, m = 0.2049
  V0, V1, V2: 1.820e+16, 6.219e+17, 2.448e+17 cm^-3
  m from free-energy minimum: 0.2049
P = 760 Torr: p = 4.750e+18 cm^-3, m = 0.2320
  V0, V1, V2: 5.019e+17, 4.011e+18, 3.695e+17 cm^-3
  m from free-energy minimum: 0.2319
Exponent change 10% complete at: 1.933e-05 Torr
Exponent change 50% complete at: 2.238e+00 Torr
Exponent change 90% complete at: 3.536e+04 Torr
10-90% width: 9.26 decades
Straight-line exponent, 0.001-760 Torr: 0.2050
Inverse of that exponent: 4.88
Largest misfit of that line in p: 5.7 %
Relative permittivity (rough): 12
With Coulomb interaction, P = 0.001 Torr: p = 3.283e+17 cm^-3
  m = 0.1902, gamma = 0.942, Debye length = 9.04 nm
With Coulomb interaction, P = 1 Torr: p = 1.329e+18 cm^-3
  m = 0.2176, gamma = 0.893, Debye length = 4.72 nm
With Coulomb interaction, P = 760 Torr: p = 6.430e+18 cm^-3
  m = 0.2609, gamma = 0.789, Debye length = 2.26 nm
Coulomb change of p at 760 Torr: 35.4 %
Degeneracy change of p at 760 Torr: -0.40 %
Site-exclusion change of p, 760 Torr: -0.0041 %
Electron/hole ratio at 0.001 Torr (gap 3.5 eV): 1.6e-08
P* for hole mass 2 m_e: 9.823e+00 Torr
P* for small polarons on Ni sites: 7.249e+04 Torr
Cooled to 300 K, grown at 0.001 Torr: p = 3.987e+16 cm^-3, exponent = 0.1178
Cooled to 300 K, grown at 1 Torr: p = 9.314e+16 cm^-3, exponent = 0.1281
Cooled to 300 K, grown at 760 Torr: p = 2.259e+17 cm^-3, exponent = 0.1404
```
